**Fractional parentage coefficients of \(p^3\) from the \(6j\) antisymmetry condition**

A term \(LS\) of \(l^n\) is written as a sum of parent terms \(L_1S_1\) of \(l^{n-1}\) coupled to one electron, with coefficients \(c\), and it is antisymmetric exactly when the sum over parents of \(c(L_2S_2|L_1S_1)\,c(L_1S_1|LS)\sqrt{(2L_1+1)(2S_1+1)}\) times an orbital and a spin \(6j\) symbol vanishes for every grandparent term \(L_2S_2\) of \(l^{n-2}\) and every last-pair state with \(L'+S'\) odd. Using explicit tensors, the program asserts the pair exchange sign, the recoupling formula, the exchange matrix \(M\) of \(P_{23}\), its eigenvalues \(-1\) and \(+1/2\) on allowed parents, and \(\sum cc^T=(1-2M)/3\) for \(p^3\) and \(d^3\). It asserts that the null space of the condition agrees with highest-weight states built from Slater determinants for \(p^3\), \(d^3\) (two \(^2D\) terms) and \(p^4\), and that a flipped relative sign in \(^2D\) leaves \(\|(1+P_{23})\psi\|=\sqrt3\). The output lists the \(6j\) values, the equations for each candidate term, and the solutions \(^4S:(1)\), \(^2D:(1/\sqrt2,-1/\sqrt2)\) on \(^3P,{}^1D\), and \(^2P:(\sqrt{2/9},-1/\sqrt2,-\sqrt{5/18})\) on \(^1S,{}^3P,{}^1D\). For nitrogen at ROHF/cc-pVTZ with frozen orbitals, the Slater integrals \(F^0,F^2\) come from radial quadrature, and the energies \(3\sum c^2E(p^2)\) are asserted equal to the eigenvalues of the Coulomb matrix over the determinants. With \(F_2=F^2/25=0.322\) eV the excitation energies are \(9F_2=2.90\) eV and \(15F_2=4.83\) eV, in the ratio \(5/3\).

## Verification by program

```python
# Coefficients of fractional parentage (CFP) c of equivalent electrons l^n, LS coupling:
#   |l^n LS> = sum_parents c(L1 S1|LS) |(l^(n-1) L1 S1, l) LS>,   [x] = 2x+1, s = 1/2.
# Under test: the sum is antisymmetric iff, for each grandparent L2 S2 and pair L'+S' odd,
#   sum c(L2S2|L1S1) c(L1S1|LS) sqrt([L1][S1]) {L2 l L1; l L L'}{S2 s S1; s S S'} = 0;
# for n=3, sum c c^T = (1-2M)/3 with M the matrix of the exchange P23; the p^3 solutions;
# and E(p^3 LS) = 3 sum c^2 E(p^2 parent), F^k Slater integrals, F2 = F^2/25.
# Independent road: explicit tensors and Slater determinants. A term is (L, 2S).
import itertools, math
from functools import lru_cache
import numpy as np
import sympy as sp
from sympy.physics.wigner import wigner_3j, wigner_6j, clebsch_gordan
from scipy.constants import physical_constants as pc
from scipy.integrate import cumulative_trapezoid, trapezoid
from pyscf import gto, scf
scf.hf.MUTE_CHKFILE = True
EV = pc['Hartree energy in eV'][0]
ANG = pc['Bohr radius'][0] * 1e10

def name(t): return f"{t[1]+1}{'SPDFGHI'[t[0]]}"
def tri(a, b, c): return abs(a-b) <= c <= a+b and (a+b+c) % 2 == 0
def even(t): return (t[0] + t[1]//2) % 2 == 0
def couples(a, b, c): return tri(2*a[0], 2*b[0], 2*c[0]) and tri(a[1], b[1], c[1])

@lru_cache(None)
def cg(j1, m1, j2, m2, j, m):      # doubled arguments
    return float(clebsch_gordan(*[sp.Rational(x, 2) for x in (j1, j2, j, m1, m2, m)]))

@lru_cache(None)
def sixj(a, b, c, d, e, f):        # doubled arguments
    if not (tri(a, b, c) and tri(a, e, f) and tri(d, b, f) and tri(d, e, c)):
        return sp.Integer(0)
    return wigner_6j(*[sp.Rational(x, 2) for x in (a, b, c, d, e, f)])

@lru_cache(None)
def kernel(grand, l, par, tot, pair):
    w = sp.sqrt((2*par[0]+1)*(par[1]+1)*(2*pair[0]+1)*(pair[1]+1))
    return (w * sixj(2*grand[0], 2*l, 2*par[0], 2*l, 2*tot[0], 2*pair[0])
            * sixj(grand[1], 1, par[1], 1, tot[1], pair[1]))

def electron(l):
    eye = np.eye(4*l+2)
    return {(m, t): eye[2*(m+l)+(t+1)//2] for m in range(-l, l+1) for t in (-1, 1)}

def couple(A, ta, B, tb, tot, top=False):
    L, tS = tot
    comps = [tot] if top else [(M, t) for M in range(-L, L+1) for t in range(-tS, tS+1, 2)]
    out = {}
    for M, t in comps:
        out[(M, t)] = sum(cg(2*ta[0], 2*m1, 2*tb[0], 2*(M-m1), 2*L, 2*M)
                          * cg(ta[1], t1, tb[1], t-t1, tS, t)
                          * np.multiply.outer(a, B[(M-m1, t-t1)])
                          for (m1, t1), a in A.items() if (M-m1, t-t1) in B)
    return out[tot] if top else out

def determinant(d, occ):
    n = len(occ); T = np.zeros((d,)*n)
    for p in itertools.permutations(range(n)):
        inv = sum(p[i] > p[j] for i in range(n) for j in range(i+1, n))
        T[tuple(occ[k] for k in p)] = (-1)**inv / math.sqrt(math.factorial(n))
    return T

def null_of(X):
    w, v = np.linalg.eigh(X.T @ X)
    return v[:, w < 1e-9]

def highest_weight(l, n, tot):     # determinant combinations killed by L+ and S+
    d = 4*l+2
    lp, spl = np.zeros((d, d)), np.zeros((d, d))
    for m in range(-l, l+1):
        spl[2*(m+l)+1, 2*(m+l)] = 1
        if m < l:
            for s in (0, 1):
                lp[2*(m+l+1)+s, 2*(m+l)+s] = math.sqrt(l*(l+1)-m*(m+1))
    dets = [determinant(d, o) for o in itertools.combinations(range(d), n)
            if (sum(i//2-l for i in o), sum(2*(i % 2)-1 for i in o)) == tot]
    if not dets:
        return np.zeros((0, d**n))
    def raise_(op, T):
        return sum(np.moveaxis(np.tensordot(op, T, axes=(1, a)), 0, a) for a in range(n)).ravel()
    X = np.array([np.concatenate([raise_(lp, T), raise_(spl, T)]) for T in dets]).T
    return null_of(X).T @ np.array([T.ravel() for T in dets])

det_cfp, found = {}, {}
for l in (1, 2):
    e, te = electron(l), (l, 1)
    pairs = {(L, t): couple(e, te, e, te, (L, t)) for L in range(2*l+1) for t in (0, 2)}
    for t, st in pairs.items():
        assert np.allclose(st[t].T, (-1 if even(t) else 1) * st[t], atol=1e-12)
    found[l] = {}
    for tot in [(L, t) for t in (1, 3) for L in range(3*l+1)]:
        basis = [p for p in pairs if couples(p, te, tot)]
        left = [couple(pairs[p], p, e, te, tot, True) for p in basis]
        right = [couple(e, te, pairs[p], p, tot, True) for p in basis]
        K = np.array([[float(kernel(te, l, p, tot, q)) for p in basis] for q in basis])
        ph = np.array([(-1)**(p[0]+p[1]//2) for p in basis])
        rec = np.array([[np.sum(r*b) for b in left] for r in right])
        assert np.allclose(rec, (-1)**(l+tot[0]+(3+tot[1])//2) * K, atol=1e-12)
        M = np.array([[np.sum(a*b.swapaxes(1, 2)) for b in left] for a in left])
        assert np.allclose(M, -np.outer(ph, ph)*K, atol=1e-12)
        ev = [i for i, p in enumerate(basis) if even(p)]
        od = [i for i, p in enumerate(basis) if not even(p)]
        hw = highest_weight(l, 3, tot)
        if not ev:
            assert len(hw) == 0
            continue
        N = null_of(np.vstack([K[np.ix_(od, ev)], np.zeros((1, len(ev)))]))
        B = np.array([left[i].ravel() for i in ev])
        C = hw @ B.T
        assert N.shape[1] == len(hw)
        assert np.allclose(C @ B, hw, atol=1e-10)
        assert np.allclose(N @ N.T, C.T @ C, atol=1e-10)
        assert np.allclose((np.eye(len(ev)) + 2*K[np.ix_(ev, ev)])/3, C.T @ C, atol=1e-10)
        w = np.linalg.eigvalsh(M[np.ix_(ev, ev)])
        assert np.all(np.minimum(abs(w+1), abs(w-0.5)) < 1e-10)
        if len(hw): found[l][tot] = len(hw)
        if l == 1: det_cfp[tot] = C
    count = sum(k*(2*t[0]+1)*(t[1]+1) for t, k in found[l].items())
    assert count == math.comb(4*l+2, 3)
    print(f"{'spd'[l]}^3 terms:", ' '.join(f"{name(t)}x{k}" for t, k in found[l].items()), "; states", count)
assert found[2][(2, 1)] == 2

for L in range(4):
    print(f"6j {{1 1 L1; 1 {L} L'}}, L1,L'=0..2:",
          [[sixj(2, 2, 2*a, 2, 2*L, 2*b) for b in range(3)] for a in range(3)])
for t in (1, 3):
    print(f"6j {{s s S1; s {t}/2 S'}}, S1,S'=0..1:",
          [[sixj(1, 1, a, 1, t, b) for b in (0, 2)] for a in (0, 2)])

l, te = 1, (1, 1)
e = electron(1)
pairs = {(L, t): couple(e, te, e, te, (L, t)) for L in range(3) for t in (0, 2)}
cfp = {}
for tot in [(L, t) for t in (1, 3) for L in range(4)]:
    par = [p for p in pairs if even(p) and couples(p, te, tot)]
    odd = [p for p in pairs if not even(p) and couples(p, te, tot)]
    if not par: continue
    K = sp.Matrix([[kernel(te, 1, p, tot, q) for p in par] for q in odd] + [[0]*len(par)])
    ns = K.nullspace(simplify=True)
    print(f"{name(tot)}: parents {[name(p) for p in par]}, conditions {[name(q) for q in odd]}, solutions {len(ns)}")
    for i, q in enumerate(odd):
        print(f"   row {name(q)} (times sqrt[L'][S']):", list(K.row(i)))
    assert len(ns) == len(det_cfp[tot])
    if ns:
        v = (ns[0]/ns[0].norm()).applyfunc(sp.simplify)
        v = v * sp.sign(v[0])
        cfp[tot] = dict(zip(par, v))
        ref = det_cfp[tot][0] * np.sign(det_cfp[tot][0][0])
        assert np.allclose(ref, [float(x) for x in v], atol=1e-10)
hand = {(0, 3): [1], (2, 1): [1/2**.5, -1/2**.5], (1, 1): [(2/9)**.5, -1/2**.5, -(5/18)**.5]}
assert set(hand) == set(cfp)
for tot, c in cfp.items():
    assert np.allclose(det_cfp[tot][0]*np.sign(det_cfp[tot][0][0]), hand[tot], atol=1e-10)
    print(f"CFP {name(tot)}:", ', '.join(f"{name(p)} {x} = {float(x):+.5f}" for p, x in c.items()))
bad = sum(abs(float(x))*couple(pairs[p], p, e, te, (2, 1), True) for p, x in cfp[(2, 1)].items())
res = np.linalg.norm(bad + bad.swapaxes(1, 2))
assert abs(res - 3**.5) < 1e-10
print(f"2D with flipped relative sign: |(1+P23)psi| = {res:.5f}")

# general-n condition, tried on p^4
full3 = {}
for tot, c in cfp.items():
    parts = [(float(x), couple(pairs[p], p, e, te, tot)) for p, x in c.items()]
    full3[tot] = {k: sum(x*s[k] for x, s in parts) for k in parts[0][1]}
for tot in [(L, t) for t in (0, 2, 4) for L in range(4)]:
    par = [p for p in cfp if couples(p, te, tot)]
    hw = highest_weight(1, 4, tot)
    if not par:
        assert len(hw) == 0
        continue
    K = [[float(cfp[p].get(g, 0)*kernel(g, 1, p, tot, q)) for p in par]
         for g in pairs if even(g) for q in pairs if not even(q)]
    N = null_of(np.array(K))
    B = np.array([couple(full3[p], p, e, te, tot, True).ravel() for p in par])
    C = hw @ B.T
    assert N.shape[1] == len(hw) and np.allclose(N @ N.T, C.T @ C, atol=1e-10)
    assert np.allclose(C @ B, hw, atol=1e-10)
    if len(hw):
        v = N[:, 0]*np.sign(N[0, 0])
        print(f"p^4 {name(tot)} CFP:", ', '.join(f"{name(p)} {x:+.5f}" for p, x in zip(par, v)))

# nitrogen atom, ROHF/cc-pVTZ 4S, frozen orbitals
mol = gto.M(atom='N 0 0 0', basis='cc-pvtz', spin=3, verbose=0)
mf = scf.ROHF(mol); mf.chkfile = None; mf.conv_tol = 1e-11; mf.kernel()
assert mf.converged
Cp, Cc = mf.mo_coeff[:, mf.mo_occ == 1], mf.mo_coeff[:, mf.mo_occ == 2]
x = np.linspace(np.log(1e-5), np.log(30.0), 40001); r = np.exp(x)
def radial(u):
    ao = mol.eval_gto('GTOval_sph', np.outer(r, np.array(u)/np.linalg.norm(u)))
    return r**2 * 4*np.pi/3 * np.sum((ao @ Cp)**2, axis=1)
P2 = radial([0., 0., 1.])
assert np.max(abs(P2 - radial([1., 2., -0.7]))) < 1e-6
assert abs(trapezoid(P2*r, x) - 1) < 1e-6
def slater(k):
    inner = cumulative_trapezoid(P2*r**(k+1), x, initial=0)
    return 2*trapezoid(P2*inner/r**k, x)
F0, F2up = slater(0), slater(2)
red2 = 9*wigner_3j(1, 2, 1, 0, 0, 0)**2
coef2 = {p: 25*(-1)**p[0]*red2*sixj(2, 2, 2*p[0], 2, 2, 4) for p in pairs if even(p)}
coef3 = {t: sp.simplify(3*sum(v**2*coef2[p] for p, v in c.items())) for t, c in cfp.items()}
E2 = {p: F0 + float(k)*F2up/25 for p, k in coef2.items()}
E3 = {t: 3*sum(float(v)**2*E2[p] for p, v in c.items()) for t, c in cfp.items()}
eri = mol.intor('int2e')
g = np.einsum('pqrs,pi,qj,rk,sl->ijkl', eri, Cp, Cp, Cp, Cp, optimize=True)
W = np.einsum('pqrs,ab,cd->paqbrcsd', g, np.eye(2), np.eye(2)).reshape(6, 6, 6, 6).transpose(0, 2, 1, 3)
def coulomb_levels(n):
    dets = [determinant(6, o) for o in itertools.combinations(range(6), n)]
    def V(T):
        return sum(np.moveaxis(np.tensordot(W, np.moveaxis(T, ij, (0, 1)), axes=([2, 3], [0, 1])), (0, 1), ij)
                   for ij in itertools.combinations(range(n), 2))
    D = np.array([T.ravel() for T in dets])
    return np.linalg.eigvalsh(D @ np.array([V(T).ravel() for T in dets]).T)
for n, E in ((2, E2), (3, E3)):
    pred = np.sort([v for t, v in E.items() for _ in range((2*t[0]+1)*(t[1]+1))])
    ci = coulomb_levels(n)
    assert np.allclose(pred, ci, atol=2e-6)   # radial trapezoid and SCF convergence error
dm = 2*Cc @ Cc.T; h = mf.get_hcore()
veff = np.einsum('pqrs,rs->pq', eri, dm) - 0.5*np.einsum('prsq,rs->pq', eri, dm)
Ecore = np.sum(dm*(h + 0.5*veff)); hp = Cp.T @ (h+veff) @ Cp
assert np.allclose(hp, hp[0, 0]*np.eye(3), atol=1e-6)
assert abs(Ecore + np.trace(hp) + E3[(0, 3)] - mf.e_tot) < 2e-6
print("<1||C2||1>^2 =", red2)
print(f"N ROHF/cc-pVTZ: E(4S) = {mf.e_tot*EV:.3f} eV, <r>_2p = {trapezoid(P2*r*r, x)*ANG:.4f} angstrom")
print(f"core energy = {Ecore*EV:.3f} eV, 2p one-electron energy with core = {hp[0,0]*EV:.4f} eV")
print(f"F^0 = {F0*EV:.4f} eV, F^2 = {F2up*EV:.4f} eV, F2 = F^2/25 = {F2up/25*EV:.5f} eV")
for p in E2:
    print(f"p^2 {name(p)}: F0 + ({coef2[p]}) F2 = {E2[p]*EV:.4f} eV")
for t in E3:
    print(f"p^3 {name(t)}: 3F0 + ({coef3[t]}) F2 = {E3[t]*EV:.4f} eV; 3c^2:",
          {name(p): sp.simplify(3*v**2) for p, v in cfp[t].items()})
print(f"determinant CI: {ci[0]*EV:.4f} (x4), {ci[4]*EV:.4f} (x10), {ci[14]*EV:.4f} (x6) eV")
dD, dP = ci[4]-ci[0], ci[14]-ci[0]
assert abs(dP/dD - 5/3) < 1e-5
print(f"2D-4S = {dD*EV:.4f} eV = {dD:.5f} hartree; 2P-4S = {dP*EV:.4f} eV = {dP:.5f} hartree")
print(f"ratio (2P-4S)/(2D-4S) = {dP/dD:.5f}")
print("PASS")
```

Output:

```
p^3 terms: 2Px1 2Dx1 4Sx1 ; states 20
d^3 terms: 2Px1 2Dx2 2Fx1 2Gx1 2Hx1 4Px1 4Fx1 ; states 120
6j {1 1 L1; 1 0 L'}, L1,L'=0..2: [[0, 0, 0], [0, -1/3, 0], [0, 0, 0]]
6j {1 1 L1; 1 1 L'}, L1,L'=0..2: [[1/3, -1/3, 1/3], [-1/3, 1/6, 1/6], [1/3, 1/6, 1/30]]
6j {1 1 L1; 1 2 L'}, L1,L'=0..2: [[0, 0, 0], [0, 1/6, -sqrt(5)/10], [0, -sqrt(5)/10, -1/10]]
6j {1 1 L1; 1 3 L'}, L1,L'=0..2: [[0, 0, 0], [0, 0, 0], [0, 0, 1/5]]
6j {s s S1; s 1/2 S'}, S1,S'=0..1: [[-1/2, 1/2], [1/2, 1/6]]
6j {s s S1; s 3/2 S'}, S1,S'=0..1: [[0, 0], [0, -1/3]]
2S: parents ['3P'], conditions ['1P'], solutions 0
   row 1P (times sqrt[L'][S']): [-sqrt(3)/2]
2P: parents ['1S', '3P', '1D'], conditions ['3S', '1P', '3D'], solutions 1
   row 3S (times sqrt[L'][S']): [sqrt(3)/6, -sqrt(3)/6, sqrt(15)/6]
   row 1P (times sqrt[L'][S']): [sqrt(3)/6, sqrt(3)/4, -sqrt(15)/12]
   row 3D (times sqrt[L'][S']): [sqrt(15)/6, sqrt(15)/12, sqrt(3)/12]
2D: parents ['3P', '1D'], conditions ['1P', '3D'], solutions 1
   row 1P (times sqrt[L'][S']): [sqrt(3)/4, sqrt(3)/4]
   row 3D (times sqrt[L'][S']): [-sqrt(3)/4, -sqrt(3)/4]
2F: parents ['1D'], conditions ['3D'], solutions 0
   row 3D (times sqrt[L'][S']): [sqrt(3)/2]
4S: parents ['3P'], conditions [], solutions 1
4P: parents ['3P'], conditions ['3S', '3D'], solutions 0
   row 3S (times sqrt[L'][S']): [sqrt(3)/3]
   row 3D (times sqrt[L'][S']): [-sqrt(15)/6]
4D: parents ['3P'], conditions ['3D'], solutions 0
   row 3D (times sqrt[L'][S']): [sqrt(3)/2]
CFP 2P: 1S sqrt(2)/3 = +0.47140, 3P -sqrt(2)/2 = -0.70711, 1D -sqrt(10)/6 = -0.52705
CFP 2D: 3P sqrt(2)/2 = +0.70711, 1D -sqrt(2)/2 = -0.70711
CFP 4S: 3P 1 = +1.00000
2D with flipped relative sign: |(1+P23)psi| = 1.73205
p^4 1S CFP: 2P +1.00000
p^4 1D CFP: 2P +0.50000, 2D +0.86603
p^4 3P CFP: 2P +0.50000, 2D -0.64550, 4S +0.57735
<1||C2||1>^2 = 6/5
N ROHF/cc-pVTZ: E(4S) = -1480.228 eV, <r>_2p = 0.7444 angstrom
core energy = -1385.200 eV, 2p one-electron energy with core = -47.9421 eV
F^0 = 17.8764 eV, F^2 = 8.0505 eV, F2 = F^2/25 = 0.32202 eV
p^2 1S: F0 + (10) F2 = 21.0966 eV
p^2 3P: F0 + (-5) F2 = 16.2663 eV
p^2 1D: F0 + (1) F2 = 18.1984 eV
p^3 2P: 3F0 + (0) F2 = 53.6291 eV; 3c^2: {'1S': 2/3, '3P': 3/2, '1D': 5/6}
p^3 2D: 3F0 + (-6) F2 = 51.6970 eV; 3c^2: {'3P': 3/2, '1D': 3/2}
p^3 4S: 3F0 + (-15) F2 = 48.7988 eV; 3c^2: {'3P': 3}
determinant CI: 48.7988 (x4), 51.6970 (x10), 53.6291 (x6) eV
2D-4S = 2.8982 eV = 0.10651 hartree; 2P-4S = 4.8303 eV = 0.17751 hartree
ratio (2P-4S)/(2D-4S) = 1.66667
PASS
```
